# Why HD has a small dipole: mass asymmetry mixes electronic parities: a program that tests the result

```python
"""Dipole of HD caused by unequal nuclear masses.

Result under test (atomic units):
  D(R) = -2 lam sum_n <0|z|n><n| r.grad_R V |0> / (E_n - E_0)
  lam  = (1/M_H - 1/M_D)/2,  R = R_H - R_D,  r = sum of electron positions
  measured from the midpoint of the nuclei, V = full Coulomb energy,
  n = ungerade electronic states.  D > 0 points from D towards H.
The odd kinetic coupling behind it is lam * grad_R . G, G = sum of electron
gradients.  Test 1: a 1D model diagonalized without Born-Oppenheimer.
Test 2: two-electron full CI, direct kinetic coupling against the formula.
"""
import numpy as np
from scipy import constants as sc
from scipy.sparse.linalg import eigsh
from pyscf import gto, ao2mo

M_H = sc.m_p / sc.m_e
M_D = sc.physical_constants['deuteron mass'][0] / sc.m_e
mu = M_H * M_D / (M_H + M_D)
lam = 0.5 * (1 / M_H - 1 / M_D)
hartree_ev = sc.physical_constants['Hartree energy in eV'][0]
hartree_cm = sc.physical_constants[
    'hartree-inverse meter relationship'][0] / 100
bohr = sc.physical_constants['Bohr radius'][0]
debye_si = 1e-21 / sc.c
au_debye = sc.e * bohr / debye_si


def sinc_derivatives(count, step):
    """First and second derivative matrices on a uniform sinc grid."""
    diff = np.subtract.outer(np.arange(count), np.arange(count))
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    first = np.where(diff == 0, 0.0, sign / (step * safe))
    second = np.where(diff == 0, -np.pi**2 / (3 * step**2),
                      -2 * sign / (step * safe)**2)
    return first, second


# ---------- Test 1: one electron and two nuclei on a line ----------
def model_test():
    step_R, step_r = 0.1, 0.32
    R = 0.9 + step_R * np.arange(45)
    r = step_r * (np.arange(51) - 25)
    R1, R2 = sinc_derivatives(len(R), step_R)
    r1, r2 = sinc_derivatives(len(r), step_r)
    RR, rr = np.meshgrid(R, r, indexing='ij')
    right, left = rr - RR / 2, rr + RR / 2
    V = (-1 / np.sqrt(right**2 + 1) - 1 / np.sqrt(left**2 + 1)
         + 1 / np.sqrt(RR**2 + 0.03))
    dV = (-0.5 * right / (right**2 + 1)**1.5
          + 0.5 * left / (left**2 + 1)**1.5
          - RR / (RR**2 + 0.03)**1.5)
    energy, dipole = np.zeros(len(R)), np.zeros(len(R))
    for i in range(len(R)):
        e, c = np.linalg.eigh(-0.5 * r2 + np.diag(V[i]))
        z = c[:, 1:].T @ (r * c[:, 0])
        u = c[:, 1:].T @ (r * dV[i] * c[:, 0])
        energy[i] = e[0]
        dipole[i] = -2 * lam * np.sum(z * u / (e[1:] - e[0]))
    _, chi = np.linalg.eigh(-R2 / (2 * mu) + np.diag(energy))
    sign = np.sign(chi[:, 0] @ (R * chi[:, 1]))
    formula = (chi[:, 0] @ (dipole * chi[:, 0]),
               sign * (chi[:, 0] @ (dipole * chi[:, 1])))
    even = (np.kron(-R2 / (2 * mu), np.eye(len(r)))
            + np.kron(np.eye(len(R)), -(0.5 + 1 / (8 * mu)) * r2)
            + np.diag(V.ravel()))
    results = []
    for coupling in (lam, 0.0):
        full = even + coupling * np.kron(R1, r1)
        e, c = eigsh(full, k=2, sigma=energy.min())
        c = c[:, np.argsort(e)]
        sign = np.sign(c[:, 0] @ (RR.ravel() * c[:, 1]))
        results.append((-(c[:, 0] @ (rr.ravel() * c[:, 0])),
                        -sign * (c[:, 0] @ (rr.ravel() * c[:, 1]))))
    return formula, results[0], results[1]


model_formula, model_full, model_even = model_test()
assert abs(model_full[0] - model_formula[0]) < 0.02 * abs(model_full[0])
assert abs(model_full[1] - model_formula[1]) < 0.01 * abs(model_full[0])
assert abs(model_even[0]) < 1e-3 * abs(model_full[0])


# ---------- Two-electron full CI with reflection symmetry ----------
# A sector is a bit pattern: 1, 2, 4 = odd under x, y, z reflection.
def pair_matrix(kernel, bra, ket):
    """Matrix of a symmetric two-electron operator in singlet pairs."""
    p, q = bra[0][:, None], bra[1][:, None]
    s, t = ket[0][None, :], ket[1][None, :]
    norm = np.sqrt((1.0 + (p == q)) * (1.0 + (s == t)))
    return (kernel(p, q, s, t) + kernel(p, q, t, s)) / norm


def one_body(a):
    return lambda p, q, s, t: a[p, s] * (q == t) + (p == s) * a[q, t]


def symmetry_orbitals(mol):
    """Orthonormal orbitals with definite reflection parities."""
    half = mol.nao // 2
    groups = {}
    for i, label in enumerate(mol.ao_labels(fmt=None)[:half]):
        name = label[3]
        if any(ch.isdigit() for ch in name):
            name = ''
        odd_z = 'z' in name
        for t in (1, -1):
            vec = np.zeros(mol.nao)
            vec[i], vec[i + half] = 1, t
            z_bit = 4 if (t == -1) != odd_z else 0
            key = ('x' in name) + 2 * ('y' in name) + z_bit
            groups.setdefault(key, []).append(vec)
    S = mol.intor('int1e_ovlp')
    orbitals, bits = [], []
    for key, vecs in groups.items():
        B = np.array(vecs).T
        w, v = np.linalg.eigh(B.T @ S @ B)
        keep = w > 1e-7
        orbitals.append(B @ (v[:, keep] / np.sqrt(w[keep])))
        bits += [key] * int(keep.sum())
    return np.hstack(orbitals), np.array(bits)


def solve_molecule(R, basis):
    mol = gto.M(atom=[['H', (0, 0, R / 2)], ['H', (0, 0, -R / 2)]],
                unit='Bohr', basis=basis, verbose=0)
    X, bits = symmetry_orbitals(mol)
    n = X.shape[1]

    def to_orbitals(a):
        return X.T @ a @ X

    h = to_orbitals(mol.intor('int1e_kin') + mol.intor('int1e_nuc'))
    pos = to_orbitals(mol.intor('int1e_r'))
    grad = to_orbitals(mol.intor('int1e_ipovlp').transpose(0, 2, 1))
    inverse, slope = [], []      # 1/distance and grad_r(-1/distance)
    for z_nucleus in (R / 2, -R / 2):
        with mol.with_rinv_origin((0, 0, z_nucleus)):
            ip = mol.intor('int1e_iprinv')
            inverse.append(to_orbitals(mol.intor('int1e_rinv')))
            slope.append(to_orbitals(ip + ip.transpose(0, 2, 1)))
    g = 0.5 * (slope[1] - slope[0])      # grad_R of electron attraction
    r_dot_g = (0.5 * (inverse[1] - inverse[0])
               - R / 4 * (slope[0][2] + slope[1][2]))
    eri = ao2mo.restore(1, ao2mo.incore.full(
        mol.intor('int2e', aosym='s8'), X), n)
    rows, cols = np.triu_indices(n)

    def pairs(sector):
        keep = (bits[rows] ^ bits[cols]) == sector
        return rows[keep], cols[keep]

    def hamiltonian(p, q, s, t):
        return one_body(h)(p, q, s, t) + eri[p, s, q, t]

    def odd_potential(p, q, s, t):       # r . grad_R V
        value = one_body(r_dot_g - pos[2] / R**2)(p, q, s, t)
        for k in range(3):
            value = value + pos[k][p, s] * g[k][q, t] \
                + g[k][p, s] * pos[k][q, t]
        return value

    gerade, ungerade, pi_g, pi_u = (pairs(s) for s in (0, 4, 5, 1))
    e_g, c_g = np.linalg.eigh(pair_matrix(hamiltonian, gerade, gerade))
    e_u, c_u = np.linalg.eigh(pair_matrix(hamiltonian, ungerade, ungerade))
    e_p, c_p = np.linalg.eigh(pair_matrix(hamiltonian, pi_g, pi_g))
    ground, gap = c_g[:, 0], e_u - e_g[0]
    z = c_u.T @ pair_matrix(one_body(pos[2]), ungerade, gerade) @ ground
    u = c_u.T @ pair_matrix(odd_potential, ungerade, gerade) @ ground
    x = pair_matrix(one_body(pos[0]), pi_u, gerade) @ ground
    G_z = pair_matrix(one_body(grad[2]), ungerade, gerade)
    G_x = pair_matrix(one_body(grad[0]), ungerade, pi_g)
    # R-derivatives of the ground state along and across the axis
    f_z = c_g.T @ pair_matrix(one_body(g[2]), gerade, gerade) @ ground
    f_x = c_p.T @ pair_matrix(one_body(g[0]), pi_g, gerade) @ ground
    d_along = -c_g[:, 1:] @ (f_z[1:] / (e_g[1:] - e_g[0]))
    d_across = -c_p @ (f_x / (e_p - e_g[0]))
    moved = c_u.T @ (G_z @ d_along + 2 * G_x @ d_across)
    terms = -2 * z * u / gap
    return dict(E=e_g[0] + 1 / R, D=terms.sum(), first=terms[0],
                gap=gap[0], z=z[0], G=(c_u.T @ G_z @ ground)[0],
                mix=lam * u[0] / gap[0], par=z @ z, perp=x @ x,
                alpha=2 * np.sum(z**2 / gap), force=f_z[0] - 1 / R**2,
                response=2 * np.sum(z * moved / gap), size=n)


exponents = {0: 0.06 * 3.0**np.arange(8), 1: 0.1 * 3.0**np.arange(5),
             2: np.array([0.3, 1.1])}
basis = {'H': [[l, [float(a), 1.0]] for l in exponents
               for a in exponents[l]]}
R_nodes = np.array([0.8, 1.0, 1.2, 1.4, 1.65, 2.0, 2.5])
curve = [solve_molecule(R, basis) for R in R_nodes]
ref = curve[3]
R_ref = R_nodes[3]
other = solve_molecule(R_ref, 'aug-cc-pvtz')


def interpolate(values):
    return np.polynomial.Polynomial.fit(R_nodes, values, len(R_nodes) - 1)


electronic = interpolate([c['E'] - 1 / R for c, R in zip(curve, R_nodes)])
dipole = interpolate([lam * c['D'] for c in curve])
parallel = interpolate([c['par'] for c in curve])


def energy_slope(R):
    return electronic.deriv()(R) - 1 / R**2


# ---------- Test 2: direct kinetic coupling against the formula ----------
divergence = (parallel.deriv()(R_ref)
              + 2 * (ref['par'] - ref['perp']) / R_ref)
force_term = -ref['alpha'] * energy_slope(R_ref)
direct = divergence + ref['response'] + force_term
assert abs(direct - ref['D']) < 0.05 * abs(ref['D'])
assert abs(ref['G'] + ref['gap'] * ref['z']) < 0.02 * abs(ref['G'])
assert abs(curve[5]['force'] - energy_slope(R_nodes[5])) < 0.006
assert abs(other['D'] - ref['D']) < 0.10 * abs(ref['D'])

# ---------- Nuclear motion and the J = 1 to 0 line ----------
step = 0.04
R_grid = 0.75 + step * np.arange(46)
_, second = sinc_derivatives(len(R_grid), step)
levels, waves = [], []
for J in (0, 1):
    potential = (electronic(R_grid) + 1 / R_grid
                 + J * (J + 1) / (2 * mu * R_grid**2))
    e, c = np.linalg.eigh(-second / (2 * mu) + np.diag(potential))
    levels.append(e[0])
    waves.append(c[:, 0] * np.sign(c[:, 0].sum()))
D_mean = waves[0] @ (dipole(R_grid) * waves[0])
D_line = waves[1] @ (dipole(R_grid) * waves[0])
cosines, weights = np.polynomial.legendre.leggauss(8)
Y00, Y10 = np.sqrt(1 / 2), np.sqrt(3 / 2) * cosines  # phi integrated out
angular = np.sum(weights * Y10 * cosines * Y00)**2
assert abs(angular - 1 / 3) < 1e-12
wavenumber = (levels[1] - levels[0]) * hartree_cm
omega = 2 * np.pi * sc.c * wavenumber * 100
rate_one_debye = (omega**3 * debye_si**2 * angular
                  / (3 * np.pi * sc.epsilon_0 * sc.hbar * sc.c**3))
rate = rate_one_debye * (D_line * au_debye)**2
assert 7e-4 < abs(D_mean) * au_debye < 1e-3

print(f"proton mass {M_H:.3f} m_e, deuteron mass {M_D:.3f} m_e")
print(f"reduced nuclear mass {mu:.3f} m_e")
print(f"mass asymmetry lam {lam:.5e} 1/m_e")
print(f"lam as an energy {lam * hartree_ev * 1e3:.3f} meV")
print("1D model, dipoles in e*bohr:")
print(f"  mean, full diagonalization {model_full[0]:.5e}")
print(f"  mean, formula {model_formula[0]:.5e}")
print(f"  0-1 transition, full diagonalization {model_full[1]:.5e}")
print(f"  0-1 transition, formula {model_formula[1]:.5e}")
print(f"  mean without the odd coupling {model_even[0]:.1e}")
print(f"HD, full CI, {ref['size']} orbitals, R = {R_ref:.2f} bohr:")
print(f"  energy {ref['E']:.5f} hartree")
print(f"  gap to lowest ungerade singlet {ref['gap']:.4f} hartree")
print(f"  its <n|z|0> {abs(ref['z']):.4f} bohr")
print(f"  its |<n|G|0>| {abs(ref['G']):.4f} 1/bohr")
print(f"  gap times |<n|z|0>| {abs(ref['gap'] * ref['z']):.4f} 1/bohr")
print(f"  its mixing amplitude, magnitude {abs(ref['mix']):.3e}")
print(f"  its share of D {100 * ref['first'] / ref['D']:.1f} percent")
print(f"  parallel polarizability {ref['alpha']:.3f} bohr^3")
print(f"  D/lam from formula {ref['D']:.4f} a.u.")
print(f"  D/lam from direct coupling {direct:.4f} a.u.")
print(f"    divergence term {divergence:.4f} a.u.")
print(f"    electronic derivative term {ref['response']:.4f} a.u.")
print(f"    nuclear force term {force_term:.4f} a.u.")
print(f"  D/lam in aug-cc-pVTZ {other['D']:.4f} a.u.")
print(f"Slope of E at R = {R_nodes[5]:.2f} bohr, in hartree/bohr:")
print(f"  from the energy curve {energy_slope(R_nodes[5]):.4f}")
print(f"  Hellmann-Feynman {curve[5]['force']:.4f}")
print("Dipole function of HD (positive: H end positive):")
for R, c in zip(R_nodes, curve):
    print(f"  R {R:.2f} bohr  D {lam * c['D'] * au_debye * 1e4:.3f}e-4 debye")
print(f"Mean D in v=0, J=0: {D_mean:.4e} e*bohr")
print(f"Mean D in v=0, J=0: {D_mean * au_debye:.4e} debye")
print(f"Line moment J=1 to 0, D: {D_line * au_debye:.4e} debye")
print(f"Angular factor {angular:.6f}")
print(f"Line wavenumber {wavenumber:.2f} cm^-1")
print(f"Spontaneous rate {rate:.3e} s^-1")
print(f"Radiative lifetime {1 / rate / 86400:.1f} days")
print(f"Rate if D were 1 debye {rate_one_debye:.3e} s^-1")
print("all good")
```

Running it gives:

```
proton mass 1836.153 m_e, deuteron mass 3670.483 m_e
reduced nuclear mass 1223.899 m_e
mass asymmetry lam 1.36087e-04 1/m_e
lam as an energy 3.703 meV
1D model, dipoles in e*bohr:
  mean, full diagonalization 2.42067e-04
  mean, formula 2.42183e-04
  0-1 transition, full diagonalization 1.91175e-05
  0-1 transition, formula 1.91546e-05
  mean without the odd coupling -1.9e-15
HD, full CI, 66 orbitals, R = 1.40 bohr:
  energy -1.17362 hartree
  gap to lowest ungerade singlet 0.4716 hartree
  its <n|z|0> 1.0370 bohr
  its |<n|G|0>| 0.4873 1/bohr
  gap times |<n|z|0>| 0.4891 1/bohr
  its mixing amplitude, magnitude 8.938e-05
  its share of D 55.3 percent
  parallel polarizability 6.406 bohr^3
  D/lam from formula 2.4643 a.u.
  D/lam from direct coupling 2.4579 a.u.
    divergence term 1.3942 a.u.
    electronic derivative term 1.0588 a.u.
    nuclear force term 0.0048 a.u.
  D/lam in aug-cc-pVTZ 2.4774 a.u.
Slope of E at R = 2.00 bohr, in hartree/bohr:
  from the energy curve 0.0884
  Hellmann-Feynman 0.0878
Dipole function of HD (positive: H end positive):
  R 0.80 bohr  D 14.253e-4 debye
  R 1.00 bohr  D 11.135e-4 debye
  R 1.20 bohr  D 9.474e-4 debye
  R 1.40 bohr  D 8.524e-4 debye
  R 1.65 bohr  D 7.846e-4 debye
  R 2.00 bohr  D 7.321e-4 debye
  R 2.50 bohr  D 6.671e-4 debye
Mean D in v=0, J=0: 3.3354e-04 e*bohr
Mean D in v=0, J=0: 8.4777e-04 debye
Line moment J=1 to 0, D: 8.4748e-04 debye
Angular factor 0.333333
Line wavenumber 89.16 cm^-1
Spontaneous rate 5.321e-08 s^-1
Radiative lifetime 217.5 days
Rate if D were 1 debye 7.409e-02 s^-1
all good
```
